# The RRKM decomposition rate from counting states and equivalent paths: test program

```python
# RRKM rate under test: k(E) = sigma * N(E - E0) / (h * rho(E))
#   N     : number of saddle-point states up to the excess energy E - E0
#           (reaction coordinate left out)
#   rho   : density of states of the reactant at energy E
#   sigma : number of equivalent saddles leading out of one labelled reactant
#   E, E0 : energies above the reactant zero-point level, in cm^-1
# Tests: flux per channel from box levels, classical trajectories in a billiard
# with a small exit, listing of labelled saddles, brute-force state counts, and
# the thermal average against harmonic partition functions.
from itertools import permutations, product
import numpy as np
from scipy import constants
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.spatial.distance import pdist

rng = np.random.default_rng(12345)

# ---------- flux carried by one open channel (hbar = mass = 1, so h = 2 pi)
box_length, points = 1.0, 4000
spacing = box_length / (points + 1)
levels = eigh_tridiagonal(np.full(points, 1 / spacing**2),
                          np.full(points - 1, -0.5 / spacing**2),
                          eigvals_only=True, select="i", select_range=(38, 40))
level_density = 2 / (levels[2] - levels[0])
wall_frequency = np.sqrt(2 * levels[1]) / (2 * box_length)
channel_flux_times_h = level_density * wall_frequency * 2 * np.pi
# the finite-difference grid error is of order 1e-4 here
assert abs(channel_flux_times_h - 1) < 1e-3
print(f"box: level density x wall frequency x h = {channel_flux_times_h:.4f}")

# ---------- classical dynamics: unit square with two corner disks and an exit
exit_width, exit_middle = 0.03, 0.325
disk_centres = ((0.0, 0.0), (1.0, 1.0))
bounce_limit = 20000


def exit_times(radii, exits, start, number, deadline=np.inf):
    """Times at which unit-speed particles leave (or first pass the deadline)."""
    disks = [(cx, cy, r) for (cx, cy), r in zip(disk_centres, radii) if r > 0]
    if start == "exit":      # incoming flux: tangential velocity is uniform
        x = np.ones(number)
        y = exit_middle + exit_width * (rng.random(number) - 0.5)
        vy = rng.uniform(-1, 1, number)
        vx = -np.sqrt(1 - vy**2)
    else:                    # microcanonical: uniform position and direction
        x, y = rng.random((2, 4 * number))
        free = np.ones(len(x), dtype=bool)
        for cx, cy, radius in disks:
            free &= (x - cx)**2 + (y - cy)**2 > radius**2
        x, y = x[free][:number], y[free][:number]
        assert len(x) == number
        angle = rng.uniform(0, 2 * np.pi, number)
        vx, vy = np.cos(angle), np.sin(angle)
    elapsed = np.zeros(number)
    finished = []
    bounces = 0
    while elapsed.size:
        bounces += 1
        assert bounces < bounce_limit, "a trajectory is trapped"
        step = ((vx > 0) - x) / vx          # time to the right or left wall
        target = np.zeros(len(x), dtype=int)
        candidate = ((vy > 0) - y) / vy     # time to the top or bottom wall
        sooner = candidate < step
        step = np.where(sooner, candidate, step)
        target[sooner] = 1
        for index, (cx, cy, radius) in enumerate(disks):
            dx, dy = x - cx, y - cy
            approach = dx * vx + dy * vy
            root = approach**2 - dx**2 - dy**2 + radius**2
            candidate = -approach - np.sqrt(np.maximum(root, 0))
            sooner = (approach < 0) & (root > 0) & (candidate < step)
            step = np.where(sooner, candidate, step)
            target[sooner] = index + 2
        x = x + vx * step
        y = y + vy * step
        elapsed = elapsed + step
        gone = ((target == 0) & (vx > 0)
                & (np.abs(y - exit_middle) < exit_width / 2))
        if exits == 2:       # mirror image of the first exit, on the top wall
            gone |= ((target == 1) & (vy > 0)
                     & (np.abs(x - exit_middle) < exit_width / 2))
        gone |= elapsed > deadline
        vx = np.where(target == 0, -vx, vx)
        vy = np.where(target == 1, -vy, vy)
        for index, (cx, cy, radius) in enumerate(disks):
            hit = np.flatnonzero(target == index + 2)
            nx, ny = x[hit] - cx, y[hit] - cy
            length = np.hypot(nx, ny)       # a true unit normal keeps the speed
            nx, ny = nx / length, ny / length
            along = vx[hit] * nx + vy[hit] * ny
            vx[hit] -= 2 * along * nx
            vy[hit] -= 2 * along * ny
        if np.any(gone):
            finished.append(elapsed[gone])
            keep = ~gone
            x, y, vx, vy = x[keep], y[keep], vx[keep], vy[keep]
            elapsed = elapsed[keep]
    return np.concatenate(finished)


def billiard_rate(area, exits):
    """Sum of states over h times density of states; mass = speed = h = 1."""
    sum_of_states = 2 * exit_width
    density_of_states = 2 * np.pi * area
    return exits * sum_of_states / density_of_states


chaotic_radii, empty_radii = (0.72, 0.35), (0.0, 0.0)
chaotic_area = 1 - np.pi * sum(r**2 for r in chaotic_radii) / 4
trajectories = 20000
print(f"billiard: free area = {chaotic_area:.4f}, exit width = {exit_width}"
      f" (side = 1), trajectories = {trajectories}")
for exits in (1, 2):
    mean_time = exit_times(chaotic_radii, exits, "exit", trajectories).mean()
    predicted = 1 / billiard_rate(chaotic_area, exits)
    # statistical error of the mean is somewhat below one percent
    assert abs(mean_time / predicted - 1) < 0.03
    print(f"billiard, {exits} exit(s): mean residence time = {mean_time:.2f},"
          f" statistical formula = {predicted:.2f} (side/speed)")

survival = {}
for name, radii, area in (("chaotic", chaotic_radii, chaotic_area),
                          ("empty square", empty_radii, 1.0)):
    deadline = 3 / billiard_rate(area, 1)
    times = exit_times(radii, 1, "inside", trajectories, deadline)
    survival[name] = np.mean(times > deadline)
    print(f"survival after 3 predicted lifetimes, {name} = {survival[name]:.4f}")
print(f"survival after 3 lifetimes, exponential law = {np.exp(-3):.4f}")
# a finite exit perturbs the mixing, so the exponential law is approximate
assert abs(survival["chaotic"] - np.exp(-3)) < 0.015
assert survival["empty square"] > 0.09

# ---------- reaction-path degeneracy for distortions of a tetrahedron
corners = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]]) / np.sqrt(3)


def symmetry_and_mirror_forms(bond_lengths):
    """Rotational symmetry number and number of mirror forms."""
    ligands = corners * np.array(bond_lengths)[:, None]
    proper = improper = 0
    for order in permutations(range(4)):
        permuted = ligands[list(order)]
        matrix = np.linalg.pinv(ligands) @ permuted
        if (np.allclose(ligands @ matrix, permuted)
                and np.allclose(matrix @ matrix.T, np.eye(3))):
            if np.linalg.det(matrix) > 0:
                proper += 1
            else:
                improper += 1
    return proper, (1 if improper else 2)


def count_labelled_saddles(bond_lengths):
    """Distinct labelled saddles with the handedness of one labelled reactant."""
    ligands = corners * np.array(bond_lengths)[:, None]
    handedness = np.linalg.det(corners[:3])
    found = set()
    for order in permutations(range(4)):
        for sign in (1, -1):
            version = sign * ligands[list(order)]
            if np.linalg.det(version[:3]) * handedness > 0:
                distances = pdist(np.vstack([np.zeros(3), version]))
                found.add(tuple(np.round(distances, 6)))
    return len(found)


reactant_symmetry, reactant_forms = symmetry_and_mirror_forms((1, 1, 1, 1))
print(f"tetrahedral reactant: symmetry number = {reactant_symmetry},"
      f" mirror forms = {reactant_forms}")
path_count = {}
for name, lengths in (("C3v", (1, 1, 1, 1.5)), ("C2v", (1, 1, 1.3, 1.3)),
                      ("Cs", (1, 1, 1.2, 1.4)), ("C1", (1, 1.1, 1.2, 1.4))):
    symmetry, forms = symmetry_and_mirror_forms(lengths)
    from_symmetry = forms * reactant_symmetry / (reactant_forms * symmetry)
    path_count[name] = count_labelled_saddles(lengths)
    assert path_count[name] == from_symmetry
    print(f"saddle {name}: symmetry number = {symmetry}, mirror forms = {forms},"
          f" listed paths = {path_count[name]}")

# ---------- model precursor ML4 losing one ligand
reactant_modes = [600, 700, 700, 700, 200, 200, 250, 250, 250]
saddle_modes = [600, 700, 700, 250, 200, 200, 100, 100]
barrier, grain, top_energy = 20000, 50, 120000
degeneracy = path_count["C3v"]
light_speed_cm = 100 * constants.c
boltzmann_cm = constants.k / (constants.h * light_speed_cm)
kj_per_mol = constants.h * light_speed_cm * constants.N_A / 1000


def count_levels(modes):
    """Number of harmonic states on each multiple of the energy grain."""
    number = np.zeros(top_energy // grain + 1)
    number[0] = 1
    for mode in modes:
        jump = mode // grain
        for i in range(jump, len(number)):
            number[i] += number[i - jump]
    return number


reactant_levels = count_levels(reactant_modes)
saddle_sum = np.cumsum(count_levels(saddle_modes))
for modes, total in ((reactant_modes, np.cumsum(reactant_levels)),
                     (saddle_modes, saddle_sum)):
    limit = 1000
    ladders = [range(0, limit + 1, mode) for mode in modes]
    brute_force = sum(1 for quanta in product(*ladders) if sum(quanta) <= limit)
    assert brute_force == total[limit // grain]

print("reactant modes (cm^-1):", *reactant_modes)
print("saddle modes (cm^-1):", *saddle_modes)
print(f"barrier E0 = {barrier} cm^-1 = {barrier * kj_per_mol:.1f} kJ/mol")
print(f"path degeneracy used = {degeneracy}")
for excess in (0, 2000, 5000, 10000, 20000):
    energy = barrier + excess
    density = reactant_levels[energy // grain] / grain
    states = saddle_sum[excess // grain]
    rate = degeneracy * states * light_speed_cm / density
    print(f"E = {energy} cm^-1: N = {states:.4g}, rho = {density:.4g} per cm^-1,"
          f" k = {rate:.3e} s^-1")


def averaged_rate(temperature, paths):
    """Boltzmann average of k(E), integrating the counted step function N."""
    thermal = boltzmann_cm * temperature
    grid = grain * np.arange(len(saddle_sum))
    partition = np.sum(reactant_levels * np.exp(-grid / thermal))
    step_weight = thermal * (np.exp(-grid / thermal)
                             - np.exp(-(grid + grain) / thermal))
    integral = np.sum(saddle_sum * step_weight) * np.exp(-barrier / thermal)
    return paths * light_speed_cm * integral / partition


def canonical_rate(temperature, paths):
    """Transition-state rate from closed harmonic partition functions."""
    thermal = boltzmann_cm * temperature
    q_reactant = np.prod(1 / (1 - np.exp(-np.array(reactant_modes) / thermal)))
    q_saddle = np.prod(1 / (1 - np.exp(-np.array(saddle_modes) / thermal)))
    frequency = constants.k * temperature / constants.h
    return paths * frequency * q_saddle / q_reactant * np.exp(-barrier / thermal)


for temperature in (500, 700, 900, 1100):
    averaged = averaged_rate(temperature, degeneracy)
    canonical = canonical_rate(temperature, degeneracy)
    assert abs(averaged / canonical - 1) < 1e-6
    print(f"T = {temperature} K: averaged k = {averaged:.4e} s^-1,"
          f" partition functions = {canonical:.4e} s^-1")


def temperature_for(rate, paths):
    return brentq(lambda t: np.log(averaged_rate(t, paths) / rate), 400, 1500)


delivery_time, reactor_time = 3600.0, 0.1
delivery_rate = -np.log(1 - 0.01) / delivery_time
reactor_rate = -np.log(1 - 0.90) / reactor_time
delivery_limit = temperature_for(delivery_rate, degeneracy)
decomposition_onset = temperature_for(reactor_rate, degeneracy)
limit_without_paths = temperature_for(delivery_rate, 1)
assert delivery_limit < limit_without_paths < decomposition_onset
print(f"high-pressure limit, 1 % loss in {delivery_time:.0f} s: k = {delivery_rate:.3e} s^-1,"
      f" T = {delivery_limit:.1f} K"
      f" = {delivery_limit - constants.zero_Celsius:.1f} C")
print(f"high-pressure limit, 90 % conversion in {reactor_time} s: k = {reactor_rate:.2f} s^-1,"
      f" T = {decomposition_onset:.1f} K"
      f" = {decomposition_onset - constants.zero_Celsius:.1f} C")
print(f"gap between the two temperatures = "
      f"{decomposition_onset - delivery_limit:.1f} K")
print(f"delivery limit if the degeneracy is forgotten = "
      f"{limit_without_paths:.1f} K, error = "
      f"{limit_without_paths - delivery_limit:.1f} K")

print("no test failed")
```

Printed output:

```
box: level density x wall frequency x h = 1.0001
billiard: free area = 0.4966, exit width = 0.03 (side = 1), trajectories = 20000
billiard, 1 exit(s): mean residence time = 51.93, statistical formula = 52.01 (side/speed)
billiard, 2 exit(s): mean residence time = 26.25, statistical formula = 26.00 (side/speed)
survival after 3 predicted lifetimes, chaotic = 0.0508
survival after 3 predicted lifetimes, empty square = 0.1600
survival after 3 lifetimes, exponential law = 0.0498
tetrahedral reactant: symmetry number = 12, mirror forms = 1
saddle C3v: symmetry number = 3, mirror forms = 1, listed paths = 4
saddle C2v: symmetry number = 2, mirror forms = 1, listed paths = 6
saddle Cs: symmetry number = 1, mirror forms = 1, listed paths = 12
saddle C1: symmetry number = 1, mirror forms = 2, listed paths = 24
reactant modes (cm^-1): 600 700 700 700 200 200 250 250 250
saddle modes (cm^-1): 600 700 700 250 200 200 100 100
barrier E0 = 20000 cm^-1 = 239.3 kJ/mol
path degeneracy used = 4
E = 20000 cm^-1: N = 1, rho = 1.019e+07 per cm^-1, k = 1.177e+04 s^-1
E = 22000 cm^-1: N = 1.257e+04, rho = 2.052e+07 per cm^-1, k = 7.344e+07 s^-1
E = 25000 cm^-1: N = 2.329e+06, rho = 5.29e+07 per cm^-1, k = 5.280e+09 s^-1
E = 30000 cm^-1: N = 2.429e+08, rho = 2.071e+08 per cm^-1, k = 1.407e+11 s^-1
E = 40000 cm^-1: N = 3.753e+10, rho = 1.835e+09 per cm^-1, k = 2.452e+12 s^-1
T = 500 K: averaged k = 1.5404e-11 s^-1, partition functions = 1.5404e-11 s^-1
T = 700 K: averaged k = 2.9204e-04 s^-1, partition functions = 2.9204e-04 s^-1
T = 900 K: averaged k = 3.2687e+00 s^-1, partition functions = 3.2687e+00 s^-1
T = 1100 K: averaged k = 1.2393e+03 s^-1, partition functions = 1.2393e+03 s^-1
high-pressure limit, 1 % loss in 3600 s: k = 2.792e-06 s^-1, T = 630.1 K = 357.0 C
high-pressure limit, 90 % conversion in 0.1 s: k = 23.03 s^-1, T = 957.2 K = 684.1 C
gap between the two temperatures = 327.1 K
delivery limit if the degeneracy is forgotten = 649.4 K, error = 19.3 K
no test failed
```
